# Child-Law Sheath Growth Under a Linearly Rising Implantation Bias: a numerical check

```python
"""Sheath growth in plasma immersion implantation under a linear bias ramp.

Result under test: for bias magnitude V = R*t, the quasi-static Child-law
sheath without Bohm flux has thickness
    s = s_m * (4*w*t/15)**(1/3), proportional to t**(5/6),
    s_m = sqrt(2*eps0*V/(e*n0)) (matrix sheath), w = ion plasma frequency.
Exact cold-ion dynamics should approach this law for w*t >> 1, with
    s/law = 1 + c*(w*t)**(-2/3).
Scaled variables: T = w*t, lengths in sqrt(eps0*R/(e*n0*w)).
An ion starting at X0 obeys X'' = -(S(T)-X0) after the edge S passes it;
the bias condition is: integral of X dX0 over ions in flight = T.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad


def scaled_law(T):
    return np.sqrt(2 * T) * (4 * T / 15) ** (1 / 3)


def moving_sheets(T_end, dt):
    """March ion sheets; one sheet is released at the edge per time step."""
    steps = int(round(T_end / dt))
    times = dt * np.arange(steps + 1)
    start = np.zeros(steps + 1)      # release positions, equal to edge S
    pos = np.zeros(steps + 1)
    vel = np.zeros(steps + 1)
    low = 0                          # last sheet that has reached the wall
    for k in range(steps):
        live = slice(low, k + 1)
        acc = -(start[k] - start[live])
        pos[live] += vel[live] * dt + 0.5 * acc * dt**2
        while low + 1 <= k and pos[low + 1] <= 0:
            low += 1
        x, x0 = pos[low:k + 1], start[low:k + 1]
        integral = 0.0
        if len(x) > 1:
            # first interval is cut where the ion position crosses the wall
            integral = 0.5 * (x0[1] - x0[0]) * x[1]**2 / (x[1] - x[0])
            integral += 0.5 * np.sum((x[2:] + x[1:-1]) * np.diff(x0[1:]))
        edge_squared = start[k]**2 + 2 * (times[k + 1] - integral)
        start[k + 1] = np.sqrt(edge_squared)
        pos[k + 1] = start[k + 1]
        acc_new = -(start[k + 1] - start[live])
        vel[live] += 0.5 * (acc + acc_new) * dt
    return times, start, pos, low


# ---------- exact cold-ion dynamics against the asymptotic law ----------
T_last = 450.0
times, edge, pos, low = moving_sheets(T_last, 0.025)
times_c, edge_c, _, _ = moving_sheets(T_last, 0.05)


def edge_at(T):
    return np.interp(T, times, edge)


def local_exponent(T):
    return np.log(edge_at(1.1 * T) / edge_at(T / 1.1)) / np.log(1.21)


probe = np.array([5.0, 20.0, 100.0, 400.0])
step_error = np.max(np.abs(np.interp(probe, times_c, edge_c)
                           / edge_at(probe) - 1))
assert step_error < 1e-3
assert abs(edge_at(0.2) / np.sqrt(0.4) - 1) < 0.02   # early matrix sheath

c_theory = (5 / 11) * 5.64 / 7.2 ** (2 / 3)
inv = np.array([100.0, 400.0]) ** (-2 / 3)
c_values = np.array([(edge_at(T) / scaled_law(T) - 1) * T ** (2 / 3)
                     for T in (100.0, 400.0)])
# linear extrapolation in T**(-2/3) removes the next order
c_measured = c_values[1] - (c_values[0] - c_values[1]) * inv[1] / (
    inv[0] - inv[1])
assert abs(c_measured / c_theory - 1) < 0.05
exponent_400 = local_exponent(400.0)
exponent_pred = 5 / 6 - (2 / 3) * c_theory * 400.0 ** (-2 / 3)
assert abs(exponent_400 - exponent_pred) < 0.003

# ion now at the wall: its age is the transit time
frac = -pos[low] / (pos[low + 1] - pos[low])
release_time = times[low] + frac * (times[low + 1] - times[low])
release_place = edge[low] + frac * (edge[low + 1] - edge[low])
transit = T_last - release_time
transit_law = (36 * T_last / 5) ** (1 / 3)
stored = 1 - release_place / edge[-1]
stored_law = (2 / 3) * (2 * T_last) / scaled_law(T_last)**2
# both formulas are leading order; next order is a few times 1/transit**2
assert abs(transit / transit_law - 1) < 0.03
assert abs(stored / stored_law - 1) < 0.06

# spreading of neighbouring ions, which excludes crossing
spread = np.diff(pos[low:]) / np.diff(edge[low:])
age = T_last - 0.5 * (times[low:-1] + times[low + 1:])
old = age > 2
spread_error = np.max(np.abs(spread[old] / (1 + age[old]**2 / 2) - 1))
assert spread_error < 0.01 and np.all(spread > 0)

# ---------- worked example: rough values for nitrogen implantation ------
e, eps0 = const.e, const.epsilon_0
mass_u, n_cm3, Te, V_end, t_end = 28.01, 1e10, 2.0, 40e3, 2e-6
M, n0, ramp = mass_u * const.atomic_mass, n_cm3 * 1e6, V_end / t_end
w = np.sqrt(e**2 * n0 / (eps0 * M))
period = 2 * np.pi / w
child = (4 / 9) * eps0 / (e * n0) * np.sqrt(2 * e / M)
u_bohm = np.sqrt(e * Te / M)


def matrix(t):
    return np.sqrt(2 * eps0 * ramp * t / (e * n0))


def law(t):
    return matrix(t) * (4 * w * t / 15) ** (1 / 3)


def grow(t0, s0, bohm=0.0, area=lambda s: s**2):
    sol = solve_ivp(lambda t, s: child * (ramp * t)**1.5 / area(s) - bohm,
                    (t0, t_end), [s0], method="LSODA",
                    rtol=1e-9, atol=1e-13)
    assert sol.success
    return sol.y[0, -1]


for t0 in (0.5 / w, period):
    numeric = grow(t0, matrix(t0))
    memory = 1 + (t0 / t_end)**2.5 * (15 / (4 * w * t0) - 1)
    assert abs(numeric / (law(t_end) * memory ** (1 / 3)) - 1) < 1e-6
s_from_period = numeric

s_end = law(t_end)
speed = child * V_end**1.5 / s_end**2
assert abs(speed / (5 * s_end / (6 * t_end)) - 1) < 1e-10
T_end = w * t_end
inertia = edge_at(T_end) / scaled_law(T_end) - 1
t_start = 1e-3 * t_end
s_bohm = grow(t_start, law(t_start), bohm=u_bohm)

# spherical space-charge function b(g), g = ln(edge radius/target radius):
# b'^2 + 3*b*b'' - 3*b*b' = 1, b = g + 0.3*g^2 near zero
radius = 0.15
g0 = 1e-4
sphere = solve_ivp(
    lambda g, y: [y[1], (1 - y[1]**2 + 3 * y[0] * y[1]) / (3 * y[0])],
    (g0, 0.6), [g0 + 0.3 * g0**2, 1 + 0.6 * g0], method="LSODA",
    rtol=1e-9, atol=1e-12, dense_output=True)


def sphere_area(s):
    thickness = float(np.ravel(s)[0])
    g = np.log(1 + thickness / radius)
    return ((radius + thickness) * sphere.sol(g)[0])**2


assert abs(sphere_area(1e-3 * radius) / (1e-3 * radius)**2 - 1) < 0.005
s_sphere = grow(t_start, law(t_start), area=sphere_area)

pressure_mTorr, gas_T, sigma_cm2, secondary = 0.3, 300.0, 3e-15, 4.0
gas_density = pressure_mTorr * 1e-3 * const.torr / (const.k * gas_T)
free_path = 1 / (gas_density * sigma_cm2 * 1e-4)
electron_time = quad(lambda z: 1 / np.sqrt(1 - z ** (4 / 3)), 0, 1)[0]
electron_charge = secondary * np.sqrt(const.m_e / M) * electron_time / 3
debye = np.sqrt(eps0 * Te / (e * n0))

print("EXACT COLD-ION DYNAMICS (T = ion plasma frequency x time)")
for T in (1.0, 2 * np.pi, 20.0, 100.0, 400.0):
    print(f"T={T:6.2f}: thickness/law {edge_at(T)/scaled_law(T):.4f}, "
          f"local exponent {local_exponent(T):.4f}")
print(f"predicted exponent at T=400: {exponent_pred:.4f}; 5/6 = {5/6:.4f}")
print(f"correction coefficient c: theory {c_theory:.4f}, "
      f"measured {c_measured:.4f}")
print(f"transit time at T={T_last:.0f}: measured {transit:.3f}, "
      f"leading law {transit_law:.3f}")
print(f"stored ion fraction at T={T_last:.0f}: measured {stored:.4f}, "
      f"leading law {stored_law:.4f}")
print(f"largest relative change on halving the step: {step_error:.1e}")
print(f"largest relative error of ion-spreading formula: {spread_error:.1e}")
print("WORKED EXAMPLE (rough typical inputs)")
print(f"ion mass {mass_u:.2f} u; plasma density {n_cm3:.1e} cm^-3")
print(f"electron temperature {Te:.1f} eV; final bias {V_end/1e3:.1f} kV")
print(f"ramp time {t_end*1e6:.1f} us; ramp rate {ramp/1e9:.1f} kV/us")
print(f"ion plasma frequency {w:.4e} rad/s; period {period*1e6:.4f} us")
print(f"T at ramp end: {T_end:.2f}")
print(f"law/matrix crossing time: {15/(4*w)*1e6:.4f} us")
for t in (0.5e-6, 1e-6, 2e-6):
    print(f"t={t*1e6:.1f} us: matrix {matrix(t)*100:.3f} cm, "
          f"Child ramp law {law(t)*100:.3f} cm")
print(f"final thickness if matrix sheath at one period: "
      f"{s_from_period*100:.3f} cm")
print(f"final edge speed {speed/1e4:.3f} cm/us")
print(f"final ion current density {e*n0*speed*0.1:.3f} mA/cm^2")
print(f"final wall field {4*V_end/(3*s_end)/1e5:.2f} kV/cm")
print(f"uncovered ions per area {n0*s_end/1e4:.3e} cm^-2")
print("NEGLECTED EFFECTS AT RAMP END")
print(f"ion inertia: thickness change {100*inertia:+.2f} %")
print(f"leading transit time {3*s_end/np.sqrt(2*e*V_end/M)*1e6:.3f} us")
print(f"leading stored ion fraction "
      f"{200/3*(matrix(t_end)/s_end)**2:.2f} %")
print(f"Bohm speed {u_bohm/1e4:.4f} cm/us; edge/Bohm {speed/u_bohm:.2f}")
print(f"Bohm flux added in full (overestimate for plasma at rest): thickness {s_bohm*100:.3f} cm, "
      f"change {100*(s_bohm/s_end-1):+.2f} %")
print(f"sphere radius {radius*100:.1f} cm: thickness {s_sphere*100:.3f} cm, "
      f"change {100*(s_sphere/s_end-1):+.2f} %")
print(f"gas {pressure_mTorr:.1f} mTorr at {gas_T:.0f} K; "
      f"charge-exchange cross section {sigma_cm2:.1e} cm^2")
print(f"free path {free_path*100:.1f} cm; thickness/path "
      f"{s_end/free_path:.3f}")
print(f"secondary yield {secondary:.1f}; electron/ion sheath charge "
      f"{100*electron_charge:.2f} %")
print(f"Debye length {debye*100:.4f} cm; Debye/final thickness "
      f"{100*debye/s_end:.2f} %")
print("every check passed")
```

Printed output:

```
EXACT COLD-ION DYNAMICS (T = ion plasma frequency x time)
T=  1.00: thickness/law 1.6475, local exponent 0.5857
T=  6.28: thickness/law 1.1982, local exponent 0.7250
T= 20.00: thickness/law 1.0925, local exponent 0.7773
T=100.00: thickness/law 1.0318, local exponent 0.8128
T=400.00: thickness/law 1.0126, local exponent 0.8250
predicted exponent at T=400: 0.8249; 5/6 = 0.8333
correction coefficient c: theory 0.6875, measured 0.6875
transit time at T=450: measured 14.688, leading law 14.797
stored ion fraction at T=450: measured 0.0270, leading law 0.0274
largest relative change on halving the step: 3.1e-05
largest relative error of ion-spreading formula: 2.6e-05
WORKED EXAMPLE (rough typical inputs)
ion mass 28.01 u; plasma density 1.0e+10 cm^-3
electron temperature 2.0 eV; final bias 40.0 kV
ramp time 2.0 us; ramp rate 20.0 kV/us
ion plasma frequency 2.4966e+07 rad/s; period 0.2517 us
T at ramp end: 49.93
law/matrix crossing time: 0.1502 us
t=0.5 us: matrix 1.051 cm, Child ramp law 1.570 cm
t=1.0 us: matrix 1.487 cm, Child ramp law 2.797 cm
t=2.0 us: matrix 2.103 cm, Child ramp law 4.984 cm
final thickness if matrix sheath at one period: 4.980 cm
final edge speed 2.077 cm/us
final ion current density 3.327 mA/cm^2
final wall field 10.70 kV/cm
uncovered ions per area 4.984e+10 cm^-2
NEGLECTED EFFECTS AT RAMP END
ion inertia: thickness change +5.05 %
leading transit time 0.285 us
leading stored ion fraction 11.87 %
Bohm speed 0.2625 cm/us; edge/Bohm 7.91
Bohm flux added in full (overestimate for plasma at rest): thickness 4.794 cm, change -3.81 %
sphere radius 15.0 cm: thickness 4.475 cm, change -10.21 %
gas 0.3 mTorr at 300 K; charge-exchange cross section 3.0e-15 cm^2
free path 34.5 cm; thickness/path 0.144
secondary yield 4.0; electron/ion sheath charge 1.06 %
Debye length 0.0105 cm; Debye/final thickness 0.21 %
every check passed
```
